# Orbital moment of octahedral high-spin d7 in mean field: a numerical check

```python
# Orbital moment of octahedral high-spin d7 (t2g^5 eg^2) in mean field.
# Result under test, for the lowest state with saturated spin along +z:
#   L = zeta/(W-U)             if W-U >= 3 zeta/2
#   L = 1/2 + zeta/(4(W-U))    if zeta/2 <= W-U <= 3 zeta/2
#   L = 1                      if W-U <= zeta/2
# L: <L_z>/hbar; zeta: one-electron spin-orbit constant; W: width of three
# degenerate rectangular t2g bands; U: effective same-spin repulsion.
# The minority-spin t2g shell holds two electrons. Energies are in eV.
import numpy as np
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(7)


def angular_matrices(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return (plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)


# --- t2g projection of the d-shell angular momentum (m = 2,1,0,-1,-2)
d_ang = angular_matrices(2)
r2 = np.sqrt(2)
yz = np.array([0, 1j, 0, 1j, 0]) / r2
zx = np.array([0, -1, 0, 1, 0]) / r2
xy = np.array([-1j, 0, 0, 0, 1j]) / r2
t2g = np.column_stack([yz, zx, xy])
L_t2g = [t2g.conj().T @ a @ t2g for a in d_ang]
l_eff = [-a for a in L_t2g]
assert np.allclose(l_eff[0] @ l_eff[1] - l_eff[1] @ l_eff[0], 1j * l_eff[2])
assert np.allclose(sum(a @ a for a in l_eff), 2 * np.eye(3))
Lz = L_t2g[2]
m_values, m_states = np.linalg.eigh(Lz)      # ascending: -1, 0, +1
assert np.allclose(m_values, [-1, 0, 1])


def random_density():
    q, _ = np.linalg.qr(rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3)))
    return (q * (1 - rng.dirichlet([1, 1, 1]))) @ q.conj().T


# --- same-spin Hartree-Fock energy from the full Kanamori tensor
UK, JK = 4.0, 0.7
V = np.zeros((3, 3, 3, 3))                   # V[a,b,c,d] = <ab|cd>
for a in range(3):
    V[a, a, a, a] = UK
    for b in range(3):
        if a != b:
            V[a, b, a, b] = UK - 2 * JK
            V[a, b, b, a] = JK
            V[a, a, b, b] = JK
for _ in range(5):
    n = random_density()
    direct = np.einsum('abcd,ca,db->', V - V.transpose(0, 1, 3, 2), n, n) / 2
    short = (UK - 3 * JK) / 2 * (np.trace(n)**2 - np.trace(n @ n))
    assert abs(direct - short) < 1e-10

# --- mean field with explicitly enumerated band levels
NLEV = 20000
unit_band = (np.arange(NLEV) + 0.5) / NLEV - 0.5
unit_sum = np.concatenate([[0], np.cumsum(unit_band)]) / NLEV
fraction = np.arange(NLEV + 1) / NLEV


def moment(n):
    return np.trace(Lz @ n).real


def one_step(n, U, W, zeta):
    e, v = np.linalg.eigh(-zeta / 2 * Lz - U * n)
    levels = (e[:, None] + W * unit_band).ravel()
    filled = np.argpartition(levels, 2 * NLEV - 1)[:2 * NLEV]
    occ = np.bincount(filled // NLEV, minlength=3) / NLEV
    return (v * occ) @ v.conj().T


def self_consistent(U, W, zeta, n):
    for _ in range(600):
        new = one_step(n, U, W, zeta)
        change = np.abs(new - n).max()
        n = new
        if change < 1e-9:
            break
    return n


def energy(n, U, W, zeta):
    p = np.clip(np.linalg.eigvalsh(n), 0, 1)
    kinetic = W * np.interp(p, fraction, unit_sum).sum()
    return kinetic - zeta / 2 * moment(n) + U / 2 * (4 - np.trace(n @ n).real)


def closed_occupations(U, W, zeta):          # order m = -1, 0, +1
    d = W - U
    if d <= zeta / 2:
        return np.array([0., 1., 1.])
    a = zeta / (2 * d)
    if d <= 1.5 * zeta:
        return np.array([(1 - a) / 2, (1 + a) / 2, 1.])
    return np.array([2 / 3 - a, 2 / 3, 2 / 3 + a])


def closed_density(U, W, zeta):
    return (m_states * closed_occupations(U, W, zeta)) @ m_states.conj().T


def compare(U, W, zeta):
    occ = closed_occupations(U, W, zeta)
    L_closed = occ[2] - occ[0]
    L_scf = moment(self_consistent(U, W, zeta, random_density()))
    # level discreteness 1/NLEV is amplified by W/(W-U)
    assert abs(L_scf - L_closed) < 3e-3, (U, W, zeta, L_scf, L_closed)
    return L_closed, L_scf, occ


for p in (0.2, 2 / 3, 0.9):
    assert abs(np.interp(p, fraction, unit_sum) - (p * p - p) / 2) < 1e-7

W0, Z0 = 1.0, 0.06
print(f"Parameters: W = {W0:.2f} eV, zeta = {Z0:.2f} eV")
print(f"First knee U = {W0-1.5*Z0:.3f} eV; full moment from U = {W0-Z0/2:.3f} eV")
print("Scan of U: L closed, L iterated (hbar); n(+1), n(0), n(-1)")
for U in (0.0, 0.5, 0.8, 0.9, 0.94, 0.98):
    lc, ls, o = compare(U, W0, Z0)
    print(f" U={U:.2f} eV: {lc:.4f} {ls:.4f}; {o[2]:.4f} {o[1]:.4f} {o[0]:.4f}")
print("Scan of W at U = 0.50 eV, zeta = 0.06 eV: L closed, iterated (hbar)")
for W in (2.0, 0.56, 0.52):
    lc, ls, _ = compare(0.5, W, Z0)
    print(f" W={W:.2f} eV: {lc:.4f} {ls:.4f}")
print("Scan of zeta at U = 0.50 eV, W = 1.00 eV: L closed, iterated (hbar)")
for zeta in (0.02, 0.2, 0.5):
    lc, ls, _ = compare(0.5, W0, zeta)
    print(f" zeta={zeta:.2f} eV: {lc:.4f} {ls:.4f}")

# --- global minimum against random density matrices
for U in (0.5, 0.94, 1.01, 3.0):
    lowest = energy(closed_density(U, W0, Z0), U, W0, Z0)
    trial = min(energy(random_density(), U, W0, Z0) for _ in range(1500))
    assert trial > lowest - 1e-7

# --- several self-consistent solutions at large U
UBIG = 3.0
hole = [np.eye(3) - np.outer(m_states[:, i], m_states[:, i].conj())
        for i in range(3)]
solutions = [self_consistent(UBIG, W0, Z0, h) for h in hole]
E = [energy(s, UBIG, W0, Z0) for s in solutions]
assert np.allclose([moment(s) for s in solutions], [1, 0, -1], atol=1e-8)
assert np.allclose(np.array(E) - E[0], [0, Z0 / 2, Z0], atol=1e-8)
thresholds = [W0 - Z0 / 2, W0 + Z0 / 2, W0 + Z0]
for h, u_c in zip(hole, thresholds):
    assert np.abs(one_step(h, u_c + 0.01, W0, Z0) - h).max() < 1e-9
    assert np.abs(one_step(h, u_c - 0.01, W0, Z0) - h).max() > 1e-3
print(f"Solutions at U = {UBIG:.2f} eV: hole m, L (hbar), E-E0 (eV), exists above U")
for i in range(3):
    print(f" m={m_values[i]:+.0f}: L={moment(solutions[i]):+.3f},"
          f" {E[i]-E[0]:.3f} eV, {thresholds[i]:.3f} eV")

# --- isolated ion: (zeta/3) l.S - h S_z with l = 1, S = 3/2, L = -l
l1, s32 = angular_matrices(1), angular_matrices(1.5)
l_dot_S = sum(np.kron(a, b) for a, b in zip(l1, s32))
Lz_ion = -np.kron(l1[2], np.eye(4))
Sz_ion = np.kron(np.eye(3), s32[2])


def ion(h_over_zeta):
    _, v = np.linalg.eigh(l_dot_S / 3 - h_over_zeta * Sz_ion)
    g = v[:, 0]
    return [(g.conj() @ a @ g).real for a in (Lz_ion, Sz_ion)]


assert np.allclose(ion(1e-6), [1 / 3, 5 / 6], atol=1e-4)
assert np.allclose(ion(1e3), [1, 1.5], atol=1e-4)
print("Isolated ion in exchange field h: L, S_z (hbar)")
for x in (1e-6, 1.0, 10.0):
    a, b = ion(x)
    print(f" h/zeta={x:g}: {a:.4f} {b:.4f}")

# --- weak-field orbital factor: cubic field acting on an F term
f_ang = angular_matrices(3)
cubic = sum(np.linalg.matrix_power(a, 4) for a in f_ang)
e, v = np.linalg.eigh(cubic)
T1 = v[:, np.abs(e - cubic[3, 3].real) < 1e-7]   # the triplet holding M = 0
assert T1.shape[1] == 3
weak = np.linalg.eigvalsh(T1.conj().T @ f_ang[2] @ T1)
assert np.allclose(weak, [-1.5, 0, 1.5])
print(f"Largest L in the weak-field 4T1(F) term: {weak[-1]:.4f} hbar")

# --- admixture of empty minority eg orbitals at gap DELTA
P_eg = np.eye(5) - t2g @ t2g.conj().T


def L_with_eg(gap):
    _, v = np.linalg.eigh(gap * P_eg - Z0 / 2 * d_ang[2])
    return np.trace(v[:, :2].conj().T @ d_ang[2] @ v[:, :2]).real


DELTA = 2.0
assert abs((L_with_eg(100.) - 1) / (4 * Z0 / 100.) - 1) < 0.01
print(f"eg admixture, gap {DELTA:.2f} eV: L = {L_with_eg(DELTA):.4f} hbar,"
      f" first order {1+4*Z0/DELTA:.4f}")

# --- cubic lattice with orbital-dependent hopping, total width W0 = 8t
NK, KT = 16, 0.03
k = 2 * np.pi * (np.arange(NK) + 0.5) / NK
cx, cy, cz = [np.cos(a).ravel() for a in np.meshgrid(k, k, k, indexing='ij')]
bands = -W0 / 4 * np.array([cy + cz, cz + cx, cx + cy]).T
H_hop = bands[:, :, None] * np.eye(3)


def fermi(e):
    mu = brentq(lambda x: expit((x - e) / KT).sum() / len(e) - 2, -9, 9,
                xtol=1e-13)
    return expit((mu - e) / KT)


def lattice_moment(U, zeta):
    n = np.eye(3) * 2 / 3 + 0j
    for _ in range(100):
        e, v = np.linalg.eigh(H_hop - zeta / 2 * Lz - U * n)
        new = np.einsum('kai,ki,kbi->ab', v, fermi(e), v.conj()) / len(e)
        change = np.abs(new - n).max()
        n = new
        if change < 1e-10:
            break
    assert change < 1e-8
    return moment(n)


f0 = fermi(bands)
gap = bands[:, 1] - bands[:, 0]
same = np.abs(gap) < 1e-9
ratio = np.where(same, f0[:, 0] * (1 - f0[:, 0]) / KT,
                 (f0[:, 0] - f0[:, 1]) / np.where(same, 1, gap))
chi0 = 2 * ratio.mean()
W_star = 2 / chi0
for U in (0.0, 0.4):
    small = 0.002
    assert abs(lattice_moment(U, small) * (W_star - U) / small - 1) < 0.01
print(f"Lattice model: W = {W0:.2f} eV, kT = {KT:.2f} eV, {NK}^3 k points")
print(f" chi0 = {chi0:.4f} 1/eV, W* = {W_star:.4f} eV")
print(" L lattice, linear formula with W*, rectangular band (hbar)")
for U in (0.0, 0.4):
    o = closed_occupations(U, W0, Z0)
    print(f" U={U:.2f} eV: {lattice_moment(U, Z0):.4f}"
          f" {Z0/(W_star-U):.4f} {o[2]-o[0]:.4f}")

print("ALL CHECKS PASSED")
```

Output:

```
Parameters: W = 1.00 eV, zeta = 0.06 eV
First knee U = 0.910 eV; full moment from U = 0.970 eV
Scan of U: L closed, L iterated (hbar); n(+1), n(0), n(-1)
 U=0.00 eV: 0.0600 0.0599; 0.6967 0.6667 0.6367
 U=0.50 eV: 0.1200 0.1199; 0.7267 0.6667 0.6067
 U=0.80 eV: 0.3000 0.2998; 0.8167 0.6667 0.5167
 U=0.90 eV: 0.6000 0.5996; 0.9667 0.6667 0.3667
 U=0.94 eV: 0.7500 0.7496; 1.0000 0.7500 0.2500
 U=0.98 eV: 1.0000 1.0000; 1.0000 1.0000 0.0000
Scan of W at U = 0.50 eV, zeta = 0.06 eV: L closed, iterated (hbar)
 W=2.00 eV: 0.0400 0.0400
 W=0.56 eV: 0.7500 0.7498
 W=0.52 eV: 1.0000 1.0000
Scan of zeta at U = 0.50 eV, W = 1.00 eV: L closed, iterated (hbar)
 zeta=0.02 eV: 0.0400 0.0399
 zeta=0.20 eV: 0.4000 0.4000
 zeta=0.50 eV: 0.7500 0.7500
Solutions at U = 3.00 eV: hole m, L (hbar), E-E0 (eV), exists above U
 m=-1: L=+1.000, 0.000 eV, 0.970 eV
 m=-0: L=-0.000, 0.030 eV, 1.030 eV
 m=+1: L=-1.000, 0.060 eV, 1.060 eV
Isolated ion in exchange field h: L, S_z (hbar)
 h/zeta=1e-06: 0.3333 0.8333
 h/zeta=1: 0.9278 1.4278
 h/zeta=10: 0.9985 1.4985
Largest L in the weak-field 4T1(F) term: 1.5000 hbar
eg admixture, gap 2.00 eV: L = 1.1198 hbar, first order 1.1200
Lattice model: W = 1.00 eV, kT = 0.03 eV, 16^3 k points
 chi0 = 2.7902 1/eV, W* = 0.7168 eV
 L lattice, linear formula with W*, rectangular band (hbar)
 U=0.00 eV: 0.0835 0.0837 0.0600
 U=0.40 eV: 0.1868 0.1894 0.1000
ALL CHECKS PASSED
```
